\section*{Shiba Mapping, CDW–Pairing Degeneracy and Yang's Eta States}

On a bipartite lattice with real hopping between the two sublattices, a particle-hole transformation of the down-spin electrons alone turns the repulsive Hubbard model into the attractive one. It also turns spin into a second SU(2) quantity, the pseudospin $\boldsymbol\eta$, whose components are charge and on-site pairing. Three statements follow. The attractive model at zero chemical potential, which is half filling on thermal average, has pseudospin rotation symmetry. Staggered charge order and uniform $s$-wave pairing are two directions of one order parameter, so at zero chemical potential neither is energetically preferred. Yang's states $(\eta^+)^N|0\rangle$ are exact eigenstates for either sign of the interaction.

The lattice has $L$ sites, with $\epsilon_i=+1$ on sublattice $A$ and $\epsilon_i=-1$ on sublattice $B$. The Hamiltonian is
\begin{equation}
H(U)=T+U\sum_i\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right),\qquad
T=-\sum_{ij\sigma}t_{ij}\,c^\dagger_{i\sigma}c_{j\sigma},
\label{H}
\end{equation}
where the sum over $i,j$ runs over ordered pairs, $t_{ij}=t_{ji}$ is real, and $t_{ij}\neq0$ only if $\epsilon_i\epsilon_j=-1$. Neither translation symmetry nor sublattices of equal size are required. I set $\hbar=1$ and measure energies in units of the hopping $t$, the natural unit of the model.

The Shiba transformation is a unitary operator $W$ defined by
\begin{equation}
W c_{i\uparrow}W^\dagger=c_{i\uparrow},\qquad
W c_{i\downarrow}W^\dagger=\epsilon_i c^\dagger_{i\downarrow}.
\label{shiba}
\end{equation}
Such an operator exists because the right-hand sides obey the same anticommutation relations as the original operators; for instance $\{\epsilon_ic^\dagger_{i\downarrow},\epsilon_jc_{j\downarrow}\}=\epsilon_i\epsilon_j\delta_{ij}=\delta_{ij}$. The state with one down electron on every site is annihilated by all the new annihilation operators. Building a Fock basis on it with the new creation operators gives an orthonormal basis, and $W$ carries the old basis into the new one.

The up-spin hopping is unchanged. For the down-spin hopping,
\begin{align}
-\sum_{ij}t_{ij}\,c^\dagger_{i\downarrow}c_{j\downarrow}
&\;\to\;-\sum_{ij}t_{ij}\,\epsilon_i\epsilon_j\,c_{i\downarrow}c^\dagger_{j\downarrow}
=+\sum_{ij}t_{ij}\,c_{i\downarrow}c^\dagger_{j\downarrow}\nonumber\\
&=-\sum_{ij}t_{ij}\,c^\dagger_{j\downarrow}c_{i\downarrow}
=-\sum_{ij}t_{ij}\,c^\dagger_{i\downarrow}c_{j\downarrow}.
\end{align}
The first equality uses $\epsilon_i\epsilon_j=-1$ on every bond, the second the anticommutation of operators on different sites, and the last exchanges the labels and uses $t_{ij}=t_{ji}$. The density becomes $n_{i\downarrow}\to c_{i\downarrow}c^\dagger_{i\downarrow}=1-n_{i\downarrow}$, so $n_{i\downarrow}-\frac12$ changes sign. Therefore
\begin{equation}
W H(U)W^\dagger=H(-U).
\label{map}
\end{equation}

The same substitution in the local spin operators $S_i^+=c^\dagger_{i\uparrow}c_{i\downarrow}$ and $S_i^z=\frac12(n_{i\uparrow}-n_{i\downarrow})$ gives
\begin{equation}
S_i^+\to\eta_i^+=\epsilon_i c^\dagger_{i\uparrow}c^\dagger_{i\downarrow},\qquad
S_i^z\to\eta_i^z=\tfrac12(n_i-1),
\label{eta}
\end{equation}
with $n_i=n_{i\uparrow}+n_{i\downarrow}$ and $\eta_i^-=(\eta_i^+)^\dagger$. A unitary map preserves commutators, so the $\boldsymbol\eta_i$ obey the angular momentum algebra and commute between different sites. An empty site has $\eta_i^z=-\frac12$, a doubly occupied site has $+\frac12$, and a singly occupied site has pseudospin zero.

The spin rotation symmetry of $H(U)$ is visible from
\begin{equation}
\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right)
=\tfrac14-\tfrac12(n_{i\uparrow}-n_{i\downarrow})^2=\tfrac14-\tfrac23\,\mathbf S_i^2 ,
\end{equation}
since $\mathbf S_i^2=\frac34$ on a singly occupied site and zero otherwise, while $T$ treats both spins alike. Applying $W$ to $[H(U),\mathbf S]=0$ gives $[H(-U),\boldsymbol\eta]=0$ for the total pseudospin $\boldsymbol\eta=\sum_i\boldsymbol\eta_i$. As $U$ may have either sign, every $H(U)$ has both symmetries. A magnetic field term $-2\mu S^z$ becomes $-2\mu\eta^z=-\mu\sum_i(n_i-1)$, a chemical potential. At $\mu=0$ a pseudospin rotation by $\pi$ about the $x$ axis reverses $\eta^z$ and leaves $H$ unchanged, so the thermal average of $\eta^z$ vanishes: the average filling is one electron per site.

A direct calculation of the commutator shows what the symmetry depends on. With
\begin{equation}
[c^\dagger_{i\uparrow}c_{j\uparrow},c^\dagger_{k\uparrow}c^\dagger_{k\downarrow}]=\delta_{jk}c^\dagger_{i\uparrow}c^\dagger_{j\downarrow},\qquad
[c^\dagger_{i\downarrow}c_{j\downarrow},c^\dagger_{k\uparrow}c^\dagger_{k\downarrow}]=\delta_{jk}c^\dagger_{j\uparrow}c^\dagger_{i\downarrow},
\end{equation}
and an exchange of labels in the second contribution,
\begin{equation}
[T,\eta^+]=-\sum_{ij}\left(t_{ij}\epsilon_j+t_{ji}\epsilon_i\right)c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}.
\label{comm}
\end{equation}
For real hopping between sublattices the bracket is $t_{ij}(\epsilon_j+\epsilon_i)=0$. Real hopping within a sublattice leaves $2t_{ij}\epsilon_i$, and a complex Hermitian amplitude between sublattices leaves $2i\epsilon_j\,\mathrm{Im}\,t_{ij}$. Phases that can be removed by redefining the operators site by site do no harm; they merely attach phases to the pair operators in $\eta^+$.

Now take $U<0$. The repulsive model's staggered magnetization $\sum_i\epsilon_iS_i^z$ is mapped to
\begin{equation}
O_z=\sum_i\epsilon_i\eta_i^z=\tfrac12\sum_i\epsilon_i(n_i-1),
\end{equation}
the order parameter of a charge density wave (CDW) with alternating site charge. The staggered magnetization along $x$ is mapped to
\begin{equation}
O_x=\sum_i\epsilon_i\eta_i^x
=\tfrac12\sum_i\left(c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}+c_{i\downarrow}c_{i\uparrow}\right).
\end{equation}
The explicit sign $\epsilon_i$ cancels the one inside $\eta_i^\pm$, so $O_x$ describes uniform on-site $s$-wave pairing. The component $O_y$ describes the same pairing with its phase turned by a quarter turn.

To connect the two orders, let $R_\theta=e^{-i\theta\eta^y}$ and $O_a(\theta)=R_\theta O_aR_\theta^\dagger$. From $[\eta^y,O_z]=iO_x$ and $[\eta^y,O_x]=-iO_z$,
\begin{equation}
\frac{dO_z(\theta)}{d\theta}=-iR_\theta[\eta^y,O_z]R_\theta^\dagger=O_x(\theta),\qquad
\frac{dO_x(\theta)}{d\theta}=-O_z(\theta).
\end{equation}
The solution with $O_a(0)=O_a$ is $O_z(\theta)=O_z\cos\theta+O_x\sin\theta$. At $\theta=\pi/2$ a charge density wave has become a pairing state, and intermediate angles contain both orders. Since $R_\theta$ commutes with $H$, the rotation costs no energy. In particular,
\begin{equation}
R_{\pi/2}\,(H-hO_z)\,R_{\pi/2}^\dagger=H-hO_x ,
\label{pin}
\end{equation}
so a pinning field $h$ yields the same spectrum whether it favours charge order or pairing.

Without a pinning field, the thermal density matrix $\rho\propto e^{-H/k_BT_{\rm th}}$ at temperature $T_{\rm th}$, taken over all particle numbers at $\mu=0$, is unchanged by the rotation (a restriction to one fixed electron number would not be, since $R_\theta$ changes that number), hence
\begin{equation}
\langle O_z^2\rangle=\langle O_x^2\rangle .
\label{equal}
\end{equation}
The same argument applied to single pairs of sites gives, for $i\ne j$ and $p_i^\dagger=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}$,
\begin{equation}
\langle(n_i-1)(n_j-1)\rangle=\epsilon_i\epsilon_j\langle p_i^\dagger p_j+p_ip_j^\dagger\rangle ,
\end{equation}
where terms that change the particle number have zero average. A ground state at $\mu=0$ that is unique among the states of all particle numbers also obeys these relations: it forms a one-dimensional representation of the pseudospin algebra, in which the generators are commuting numbers, and since each generator is a commutator of the others, all of them vanish. The state is a pseudospin singlet.

Degeneracy is thus meant in a definite sense. A finite cluster may have a single ground state with equal fluctuations of both kinds. If an infinite system develops one order, rotating the ordered state produces the other at the same energy. The rotation need not preserve the filling, so the comparison is made at $\mu=0$ and not at a fixed electron number. With unequal sublattices the difference matters: on a star of four sites, one centre and three neighbours, at $U=-4t$, the ground level is a pseudospin triplet with two, four and six electrons; a charge-ordering field selects a member that is not half filled, and in the half-filled member $\langle O_x^2\rangle$ is about three times $\langle O_z^2\rangle$. The symmetry alone does not decide whether long-range order exists.

The strong-coupling limit $|U|\gg t$ with $U<0$ shows the energetics directly. At low energy each site is empty or doubly occupied. On a bond $ij$ with hopping $t$, the Pauli principle blocks hopping if both sites are full, and there is nothing to move if both are empty. With one pair,
\begin{equation}
T\,p_i^\dagger|0\rangle=T\,p_j^\dagger|0\rangle
=-t\left(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}+c^\dagger_{j\uparrow}c^\dagger_{i\downarrow}\right)|0\rangle .
\end{equation}
The vector in brackets has length $\sqrt2$, and its energy is higher by $|U|$ because a pair is broken. The normalized sum $(p_i^\dagger+p_j^\dagger)|0\rangle/\sqrt2$ is coupled to the normalized broken-pair state with amplitude $-2t$, while the difference is not coupled. Second-order perturbation theory lowers the sum by $4t^2/|U|$. As $\epsilon_i=-\epsilon_j$, the sum is proportional to $(\eta_i^+-\eta_j^+)|0\rangle$, the pseudospin singlet of the bond. To this order the two singly occupied sites can recombine only across the bond that was used, so the bonds add:
\begin{equation}
H_{\rm eff}=J\sum_{\langle ij\rangle}\left(\boldsymbol\eta_i\cdot\boldsymbol\eta_j-\tfrac14\right)+\text{const},\qquad J=\frac{4t^2}{|U|}.
\label{heis}
\end{equation}
The bracket is $-1$ in the singlet and $0$ in the triplet, as required. This is an isotropic antiferromagnet of pseudospins. One electron of a pair hops virtually to an empty neighbour. If it returns, the energy of a full site next to an empty one is lowered, which favours alternating charge; if its partner follows, the pair has moved. Both processes have the same matrix element $-J/2=-2t^2/|U|$, so neither tendency is preferred.

Equation~(\ref{heis}) also shows how the balance is upset. A neighbour repulsion $V(n_i-1)(n_j-1)=4V\eta_i^z\eta_j^z$ strengthens the $z$ coupling and favours the charge density wave. Doping acts as a field along $z$. In a classical picture, take two antiparallel vectors of length $s$ with energy $J\boldsymbol\eta_A\cdot\boldsymbol\eta_B-B(\eta_A^z+\eta_B^z)$. If they lie along the field, the energy is $-Js^2$. If they lie in the plane and tilt toward the field by an angle $\alpha$, it is
\begin{equation}
-Js^2+2Js^2\sin^2\alpha-2Bs\sin\alpha ,
\end{equation}
with minimum $-Js^2-B^2/(2J)$ at $\sin\alpha=B/(2Js)$, for fields weak enough that this is below one. Tilting gains energy, so within this picture, which assumes sublattices of equal size, doping favours pairing.

An open ladder of $2\times3$ sites with seven equal bonds $t$ and $|U|=4t$ serves as an example; exact diagonalization covers its full Fock space of $4^6=4096$ states. At half filling the attractive ground state has energy $-9.6193\,t$, is separated from the next level by $0.3967\,t$, and has $\langle\boldsymbol\eta^2\rangle=0$. Both structure factors agree:
\begin{equation}
\frac{\langle O_z^2\rangle}{L}=\frac{\langle O_x^2\rangle}{L}=0.5890 .
\end{equation}
The terms with $i=j$ contribute at most $\frac14$, because $(\eta_i^z)^2\le\frac14$. At least $0.339$ therefore comes from correlations between different sites.

With $h=0.2\,t$, the CDW field and the pairing field both give the energy $-9.8412\,t$ and an order parameter per site of $0.2907$, out of a possible $0.5$. A separate diagonalization of the repulsive ladder in a staggered magnetic field gives the same two numbers, as (\ref{map}) demands. Rotating the CDW-pinned ground state by $R_{\pi/2}$ reproduces the pairing-pinned one with overlap $1.000000$. The energy gain also tells how the order grows. Since $dE/dh=-\langle O_z\rangle$, the order per site averaged over fields from zero to $h$ is
\begin{equation}
\frac{9.8412-9.6193}{6\times0.2}=0.185 .
\end{equation}
A linear response would give half the final value, $0.145$. The order thus rises faster at small fields and then begins to saturate.

With four electrons in place of six, the charge structure factor falls to $0.271$ while the pairing one stays at $0.582$. With six electrons and $V=0.2\,t$, the charge value rises to $0.883$ and the pairing value drops to $0.469$. In both cases the balance between the two orders moves in the direction expected from strong coupling, toward pairing on doping and toward charge order with $V$, although $|U|=4t$ is not deep in that regime. The strong effect of a small $V$ is plausible there: the added coupling is $4V=0.8\,t$, against the leading estimate $J=4t^2/|U|=1\,t$. The estimate is only rough at this $|U|$: the pseudospin model (\ref{heis}) with its $z$ coupling raised to $1.8J$ increases the charge value by about a third, against about a half found here. Unequal sublattices do not spoil (\ref{equal}) in the thermal ensemble over all particle numbers. For a three-site chain with $U=-4t$ at $k_BT_{\rm th}=0.5\,t$, both $\langle O_z^2\rangle/3$ and $\langle O_x^2\rangle/3$ equal $0.3319$.

For Yang's states it is convenient to use the interaction in its plain form,
\begin{equation}
H_p=T+U\sum_in_{i\uparrow}n_{i\downarrow}=H(U)+\tfrac U2N_e-\tfrac{UL}4 ,
\label{plain}
\end{equation}
where $N_e$ is the electron number. Since $\eta^+$ adds two electrons, $[N_e,\eta^+]=2\eta^+$. With $[H(U),\eta^+]=0$ this gives
\begin{equation}
[H_p,\eta^+]=U\eta^+ .
\end{equation}
Each application of $\eta^+$ therefore changes the energy by $U$. Starting from $H_p|0\rangle=0$,
\begin{equation}
H_p(\eta^+)^N|0\rangle=NU(\eta^+)^N|0\rangle ,\qquad 0\le N\le L .
\label{yang}
\end{equation}
The hopping does not enter the energy, because the two ways of splitting a pair across a bond cancel between the pair on $i$ and the pair on $j$, which carry opposite signs. In the Shiba picture these states are the images of the fully polarized ferromagnetic multiplet $(S^+)^N|{\downarrow\downarrow\cdots\downarrow}\rangle$, which $T$ annihilates: the Pauli principle blocks hopping in the state with all spins down, and $T$ commutes with $S^+$. For $0<N<L$ the hops of up and down electrons across a bond cancel each other.

Since the pair operators commute and $(p_i^\dagger)^2=0$,
\begin{equation}
(\eta^+)^N|0\rangle=N!\sum_{|C|=N}\;\prod_{i\in C}\epsilon_ip_i^\dagger|0\rangle ,
\end{equation}
where $C$ runs over all sets of $N$ sites. The $\binom LN$ terms are orthonormal, so the squared norm is $(N!)^2\binom LN=N!\,L!/(L-N)!$. The operator $p_i^\dagger p_j$ with $i\neq j$ moves a pair from $j$ to $i$. It acts on the $\binom{L-2}{N-1}$ sets that contain $j$ but not $i$, and the change of sign pattern gives a factor $\epsilon_i\epsilon_j$. Hence
\begin{equation}
\langle p_i^\dagger p_j\rangle=\epsilon_i\epsilon_j\frac{\binom{L-2}{N-1}}{\binom LN}
=\epsilon_i\epsilon_j\frac{N(L-N)}{L(L-1)} .
\label{odlro}
\end{equation}
The magnitude does not depend on distance. For a fixed pair density $\nu=N/L$ it tends to $\nu(1-\nu)$ as $L\to\infty$, which is off-diagonal long-range order. The sign alternates between sublattices, so this is staggered pairing, a different order from the uniform pairing measured by $O_x$. Indeed, since $\sum_{i\ne j}\epsilon_i\epsilon_j=(L_A-L_B)^2-L$ for sublattices of $L_A$ and $L_B$ sites, $\langle O_x^2\rangle$ grows only as $L$ when $L_A=L_B$; when $L_A-L_B$ is proportional to $L$, the staggered pattern has a net uniform part and $\langle O_x^2\rangle$ grows as $L^2$.

Yang's states are not ground states when $0<N<L$ and the lattice is connected. To see this, place $N$ pairs on chosen sites so that at least one has an empty neighbour joined to it by hopping. This product state $\phi$ has $\langle T\rangle=0$ and mean energy $NU$. Yet $T\phi\neq0$, because each single-electron move leads to a different configuration and nothing cancels, and $T\phi$ is orthogonal to $\phi$. So $\phi$ is not an eigenstate, and its mean energy lies strictly between the lowest and highest levels with $N$ electrons of each spin. For either sign of $U$, Yang's state lies strictly inside the spectrum of its sector.

For the ladder with $U=-4t$ the levels of $H_p$, in units of $t$, are:
\begin{center}
\begin{tabular}{cccc}
$N$ & lowest & Yang & highest\\
1 & $-6.290$ & $-4$ & $4.393$\\
2 & $-11.223$ & $-8$ & $5.176$\\
3 & $-15.619$ & $-12$ & $3.619$\\
4 & $-19.223$ & $-16$ & $-2.824$\\
5 & $-22.290$ & $-20$ & $-11.607$
\end{tabular}
\end{center}
At $N=3$ Yang's state lies $3.619\,t$ above the ground state. It has $\langle\boldsymbol\eta^2\rangle=\frac L2(\frac L2+1)=12$, whereas the ground state is a singlet. Its pair correlation is $-9/30=-0.3$ both between the neighbouring sites 0 and 1 and between the opposite corners 0 and 5, which also belong to different sublattices.

The table shows the pseudospin symmetry as well. The rotation by $\pi$ that reverses $\eta^z$ exchanges $N$ and $L-N$ without changing $H(U)$, so by (\ref{plain}) the levels of $H_p$ shift by $U(L-2N)$. From $N=1$ to $N=5$ this is $-16\,t$, as in $-6.290-16=-22.290$. Converting the lowest levels back to $H(U)$, which means adding $4Nt-6t$, gives $-8.290\,t$, $-9.223\,t$ and $-9.619\,t$ for $N=1,2,3$. The last two differ by $0.397\,t$, which is the gap found above. To the accuracy of the output, the first excitation energy of the half-filled ladder is therefore the cost of adding or removing one pair. The lowest $N=2$ state has $\eta^z=-1$. If its pseudospin were 2 or more, a partner with $N=1$ would have the same energy under $H(U)$, but the lowest level there is higher. It therefore has pseudospin 1, and its multiplet includes a half-filled state at the same energy. The Hubbard values for the ladder and the three-site chain are given in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Sites L = 6, bonds = 7, Fock dimension = 4096
Hopping t = 1.0 (energy unit), |U| = 4.0 t
Pinning field h = 0.2 t, neighbour repulsion V = 0.2 t
Largest element of W H(U) W^T - H(-U): 0.0e+00 t
Attractive model, half filling, symmetric interaction:
  ground energy = -9.619321 t, gap in Fock space = 0.396746 t
  electron number = 6.000000, <eta^2> = 0.000000
  <O_cdw^2>/L  = 0.588984
  <O_pair^2>/L = 0.588984
Ground energy and order per site in pinning field h:
  attractive, CDW field:      -9.841223 t, 0.290705
  attractive, pairing field:  -9.841223 t, 0.290705
  repulsive, staggered spin:  -9.841223 t, 0.290705
  overlap of rotated CDW state with pairing state = 1.000000
Degeneracy lifted (<O_cdw^2>/L, <O_pair^2>/L):
  four electrons, V = 0:   0.271140, 0.582386
  six electrons, V > 0:    0.883013, 0.469245
Three-site chain, U = -4.0 t, temperature 0.5 t:
  <O_cdw^2>/3 = 0.331884, <O_pair^2>/3 = 0.331884
Yang states, plain interaction, U = -4 t (energies in t):
  N pairs, lowest level, Yang energy, highest level of sector
  1  -6.290344  -4.000000  4.393020
  2  -11.222576  -8.000000  5.175683
  3  -15.619321  -12.000000  3.619321
  4  -19.222576  -16.000000  -2.824317
  5  -22.290344  -20.000000  -11.606980
  largest eigenvalue-equation residual = 0.0e+00 t
  N = 3: squared norm = 720, <eta^2> = 12.000000
  N = 3: pair correlation, sites 0 and 1 = -0.300000
  N = 3: pair correlation, sites 0 and 5 = -0.300000
\end{verbatim}
